# Power Spectrum and Corner Frequency of a Random Telegraph Dark Current: a numerical check

```python
"""
Power spectrum of a two-level random telegraph dark current.

Result under test (one-sided spectrum, f > 0,
independent exponential dwell times):
    S(f) = 4 step^2 / ((tau_low + tau_high) * (rate_sum^2 + (2 pi f)^2))
    rate_sum = 1/tau_low + 1/tau_high,   corner = rate_sum / (2 pi)
step      current difference between the levels (pA)
tau_low   mean dwell time in the low-current level (s)
tau_high  mean dwell time in the high-current level (s)
Spectra are in pA^2/Hz, frequencies in Hz.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

# Inputs: rough typical regime of a Ge-on-Si waveguide photodiode
step = 100.0            # pA
low_current = 1.0e4     # pA
tau_high, tau_low = 3e-3, 6e-3
temperature = 300.0     # K
feedback_ohm = 1e7
amplifier_hz = 5e4
rate_activation_ev = 0.30
dark_activation_ev = 0.33
bias_v, built_in_v, thickness_nm = 1.0, 0.5, 500.0
breakdown_mv_cm = 0.1   # rough bulk germanium value; a 500 nm layer withstands more


def formula(f, t_high=tau_high, t_low=tau_low, amplitude=step):
    total = 1 / t_high + 1 / t_low
    return 4 * amplitude**2 / (
        (t_high + t_low) * (total**2 + (2 * np.pi * f)**2))


def ring_generator(rates):
    """Markov generator of states visited in cyclic order."""
    n = len(rates)
    matrix = np.zeros((n, n))
    for i, rate in enumerate(rates):
        matrix[i, i] -= rate
        matrix[i, (i + 1) % n] += rate
    return matrix


def generator_spectrum(f, matrix, is_high):
    """Spectrum from the Laplace transform of the Markov evolution."""
    n = len(is_high)
    system = np.vstack([matrix.T, np.ones(n)])
    target = np.append(np.zeros(n), 1.0)
    stationary = np.linalg.lstsq(system, target, rcond=None)[0]
    deviation = is_high - stationary @ is_high
    response = np.linalg.solve(
        2j * np.pi * f * np.eye(n) - matrix, deviation)
    return 4 * step**2 * np.real((stationary * is_high) @ response)


near_zero = 1e-3        # Hz, far below every corner


def half_power(matrix, is_high):
    plateau = generator_spectrum(near_zero, matrix, is_high)

    def excess(f):
        return generator_spectrum(f, matrix, is_high) - plateau / 2

    signs = np.sign([excess(f) for f in np.geomspace(0.01, 1e5, 500)])
    assert np.count_nonzero(np.diff(signs)) == 1
    return brentq(excess, near_zero, 1e5), plateau


rate_up, rate_down = 1 / tau_low, 1 / tau_high
rate_sum = rate_up + rate_down
corner = rate_sum / (2 * np.pi)
high_fraction = tau_high / (tau_high + tau_low)
variance = step**2 * high_fraction * (1 - high_fraction)
plateau = formula(0.0)
two_levels = np.array([1.0, 0.0])
generator = ring_generator([rate_down, rate_up])

# Master equation propagated numerically, then transformed by quadrature
lags = np.linspace(0, 40 / rate_sum, 8001)
one_step = expm(generator * (lags[1] - lags[0]))
row = np.array([1.0, 0.0])
return_probability = []
for _ in lags:
    return_probability.append(row[0])
    row = row @ one_step
long_time = row[0]
assert abs(long_time - high_fraction) < 1e-9
covariance = step**2 * long_time * (
    np.array(return_probability) - long_time)
assert np.allclose(covariance, variance * np.exp(-rate_sum * lags),
                   rtol=0, atol=1e-7 * variance)
for multiple in (0.0, 0.5, 1.0, 3.0):
    f = multiple * corner
    transformed = 4 * simpson(
        covariance * np.cos(2 * np.pi * f * lags), x=lags)
    assert abs(transformed / formula(f) - 1) < 1e-5

# Integrated power, plateau, and maximum of f*S
area = quad(lambda u: formula(u * corner) * corner, 0, np.inf)[0]
assert abs(area / variance - 1) < 1e-7
plateau_from_dwells = (4 * step**2 * tau_low**2 * tau_high**2
                       / (tau_low + tau_high)**3)
assert abs(generator_spectrum(near_zero, generator, two_levels)
           / plateau_from_dwells - 1) < 1e-6
peak = minimize_scalar(
    lambda u: -np.exp(u) * generator_spectrum(
        np.exp(u), generator, two_levels),
    bounds=(np.log(1.0), np.log(1e4)), method="bounded",
    options={"xatol": 1e-8})
peak_frequency = np.exp(peak.x)
assert abs(peak_frequency / corner - 1) < 1e-4

# Corners found numerically for different divisions of the rates
pairs_ms = [(3.0, 6.0), (4.0, 4.0), (2.5, 10.0), (1.0, 8.0)]
pair_results = []
for high_ms, low_ms in pairs_ms:
    r_down, r_up = 1e3 / high_ms, 1e3 / low_ms
    found, level = half_power(ring_generator([r_down, r_up]), two_levels)
    assert abs(found / ((r_down + r_up) / (2 * np.pi)) - 1) < 1e-6
    pair_results.append((high_ms, low_ms, r_down + r_up, found, level))
assert abs(pair_results[1][3] / pair_results[0][3] - 1) < 1e-6
assert abs(pair_results[2][3] / pair_results[0][3] - 1) < 1e-6
assert abs(pair_results[3][3] / pair_results[0][3] - 1) > 0.5

# Same mean dwells, but each dwell made of two exponential stages
staged = ring_generator([2 * rate_down] * 2 + [2 * rate_up] * 2)
staged_corner, staged_plateau = half_power(
    staged, np.array([1.0, 1.0, 0.0, 0.0]))
assert abs(staged_plateau / plateau - 0.5) < 1e-5
assert staged_corner > 1.2 * corner

# Simulated switching records; record holds 160 corner periods
rng = np.random.default_rng(12345)
records, intervals = 4000, 650
duration = 160 / corner
first_state = (rng.random(records) < high_fraction).astype(int)
states = (first_state[:, None] + np.arange(intervals)) % 2
edges = np.cumsum(rng.exponential(
    np.where(states == 1, tau_high, tau_low)), axis=1)
assert edges[:, -1].min() > duration
edges = np.minimum(edges, duration)
lengths = np.diff(edges, axis=1, prepend=0.0)
simulated_fraction = np.mean(np.sum(states * lengths, axis=1)) / duration
assert abs(simulated_fraction - high_fraction) < 0.002
simulated = []
for multiple in (0.1, 1.0, 10.0):
    f = multiple * corner
    omega = 2 * np.pi * f
    phase_end = np.exp(-1j * omega * edges)
    phase_start = np.hstack([np.ones((records, 1)), phase_end[:, :-1]])
    amplitude = step * np.sum(
        states * (phase_start - phase_end), axis=1) / (1j * omega)
    estimate = 2 / duration * np.mean(np.abs(amplitude)**2)
    # One periodogram value scatters by about 100 percent: five sigma
    assert abs(estimate / formula(f) - 1) < 5 / np.sqrt(records)
    simulated.append((f, estimate, formula(f)))

# Discrete electrons: telegraph spectrum plus twice the mean rate
electron_records = 2000
low_rate, high_rate = 1500.0, 3500.0
power = 0.0
for i in range(electron_records):
    count = rng.poisson(high_rate * duration)
    times = rng.uniform(0, duration, count)
    index = np.searchsorted(edges[i], times, side="right")
    occupied = (first_state[i] + index) % 2 == 1
    keep = occupied | (rng.random(count) < low_rate / high_rate)
    power += abs(np.sum(np.exp(-2j * np.pi * corner * times[keep])))**2
electron_spectrum = 2 * power / (duration * electron_records)
mean_rate = low_rate + (high_rate - low_rate) * high_fraction
telegraph_part = formula(corner, amplitude=high_rate - low_rate)
electron_prediction = telegraph_part + 2 * mean_rate
assert abs(electron_spectrum / electron_prediction - 1) < (
    5 / np.sqrt(electron_records))

# Effects outside the telegraph model, for the example's numbers
mean_current = low_current + step * high_fraction
shot = 2 * const.e * mean_current * 1e-12 * 1e24
thermal = 4 * const.k * temperature / feedback_ohm * 1e24
white = shot + thermal
crossing = brentq(lambda f: generator_spectrum(
    f, generator, two_levels) - white, corner, 1e6)
assert abs(crossing / (corner * np.sqrt(plateau / white - 1)) - 1) < 1e-6
amplifier_loss = 1 - 1 / (1 + (corner / amplifier_hz)**2)
flicker_match = formula(corner) * corner / mean_current**2
boltzmann_ev = const.k / const.e
inverse_change = 1 / temperature - 1 / (temperature + 1)
corner_shift = np.expm1(rate_activation_ev / boltzmann_ev * inverse_change)
dark_drift = low_current * np.expm1(
    dark_activation_ev / boltzmann_ev * inverse_change)
drift_match_k = step / (low_current * dark_activation_ev
                        / (boltzmann_ev * temperature**2))
field = (bias_v + built_in_v) / (thickness_nm * 1e-7) / 1e6
electrons_per_dwell = step * 1e-12 * tau_high / const.e

print(f"low level {low_current:.0f} pA, step {step:.0f} pA")
print(f"mean dwell high {tau_high*1e3:.1f} ms, low {tau_low*1e3:.1f} ms")
print(f"rate up {rate_up:.2f} 1/s, rate down {rate_down:.2f} 1/s")
print(f"rate sum {rate_sum:.2f} 1/s")
print(f"relaxation time {1e3/rate_sum:.3f} ms")
print(f"high-level fraction {high_fraction:.4f}")
print(f"mean current {mean_current:.1f} pA")
print(f"variance {variance:.1f} pA^2, rms {np.sqrt(variance):.2f} pA")
print(f"integrated spectrum {area:.1f} pA^2")
print(f"plateau {plateau:.3f} pA^2/Hz = {plateau*1e-24:.3e} A^2/Hz")
print(f"corner {corner:.2f} Hz = {corner/1e3:.5f} kHz")
print(f"peak of f*S found at {peak_frequency:.2f} Hz")
print(f"rate down alone / 2pi {rate_down/(2*np.pi):.2f} Hz")
print(f"rate up alone / 2pi {rate_up/(2*np.pi):.2f} Hz")
print(f"full cycles per second {1/(tau_high+tau_low):.2f} 1/s")
print("pairs: high ms, low ms, sum 1/s, corner Hz, plateau pA^2/Hz")
for item in pair_results:
    print("  {:.1f}, {:.1f}, {:.1f}, {:.2f}, {:.3f}".format(*item))
print(f"two-stage dwells: half-power {staged_corner:.2f} Hz")
print(f"two-stage dwells: plateau {staged_plateau:.3f} pA^2/Hz")
print(f"simulation: {records} records of {duration:.4f} s")
print(f"simulated high fraction {simulated_fraction:.4f}")
print("simulation: f Hz, simulated and formula S in pA^2/Hz")
for item in simulated:
    print("  {:.2f}, {:.4f}, {:.4f}".format(*item))
print(f"electron test: rates {low_rate:.0f}, {high_rate:.0f} 1/s")
print(f"electron test: {electron_records} records, f = corner")
print(f"electron test: telegraph part {telegraph_part:.1f} 1/s")
print(f"electron test: shot part {2*mean_rate:.1f} 1/s")
print(f"electron test: predicted sum {electron_prediction:.1f} 1/s")
print(f"electron test: simulated {electron_spectrum:.1f} 1/s")
print(f"temperature {temperature:.0f} K")
print(f"shot noise {shot:.5f} pA^2/Hz")
print(f"feedback resistor {feedback_ohm/1e6:.0f} Mohm")
print(f"resistor thermal noise {thermal:.5f} pA^2/Hz")
print(f"telegraph equals white noise at {crossing:.0f} Hz")
print(f"amplifier bandwidth {amplifier_hz:.0f} Hz")
print(f"amplifier power loss at corner {amplifier_loss:.2e}")
print(f"flicker coefficient matching at corner {flicker_match:.2e}")
print(f"activation: rates {rate_activation_ev:.2f} eV")
print(f"activation: dark current {dark_activation_ev:.2f} eV")
print(f"corner shift for +1 K {100*corner_shift:.2f} percent")
print(f"baseline drift for +1 K {dark_drift:.0f} pA")
print(f"warming whose linearised drift equals the step {drift_match_k:.3f} K")
print(f"bias {bias_v:.1f} V, built-in {built_in_v:.1f} V")
print(f"intrinsic thickness {thickness_nm:.0f} nm")
print(f"mean field {field:.3f} MV/cm")
print(f"mean field / rough bulk breakdown field {field/breakdown_mv_cm:.2f}")
print(f"extra electrons per high dwell {electrons_per_dwell:.2e}")
print("all tests passed")
```

Printed output:

```
low level 10000 pA, step 100 pA
mean dwell high 3.0 ms, low 6.0 ms
rate up 166.67 1/s, rate down 333.33 1/s
rate sum 500.00 1/s
relaxation time 2.000 ms
high-level fraction 0.3333
mean current 10033.3 pA
variance 2222.2 pA^2, rms 47.14 pA
integrated spectrum 2222.2 pA^2
plateau 17.778 pA^2/Hz = 1.778e-23 A^2/Hz
corner 79.58 Hz = 0.07958 kHz
peak of f*S found at 79.58 Hz
rate down alone / 2pi 53.05 Hz
rate up alone / 2pi 26.53 Hz
full cycles per second 111.11 1/s
pairs: high ms, low ms, sum 1/s, corner Hz, plateau pA^2/Hz
  3.0, 6.0, 500.0, 79.58, 17.778
  4.0, 4.0, 500.0, 79.58, 20.000
  2.5, 10.0, 500.0, 79.58, 12.800
  1.0, 8.0, 1125.0, 179.05, 3.512
two-stage dwells: half-power 172.94 Hz
two-stage dwells: plateau 8.889 pA^2/Hz
simulation: 4000 records of 2.0106 s
simulated high fraction 0.3334
simulation: f Hz, simulated and formula S in pA^2/Hz
  7.96, 17.4346, 17.6018
  79.58, 8.9348, 8.8889
  795.77, 0.1728, 0.1760
electron test: rates 1500, 3500 1/s
electron test: 2000 records, f = corner
electron test: telegraph part 3555.6 1/s
electron test: shot part 4333.3 1/s
electron test: predicted sum 7888.9 1/s
electron test: simulated 7986.2 1/s
temperature 300 K
shot noise 0.00322 pA^2/Hz
feedback resistor 10 Mohm
resistor thermal noise 0.00166 pA^2/Hz
telegraph equals white noise at 4806 Hz
amplifier bandwidth 50000 Hz
amplifier power loss at corner 2.53e-06
flicker coefficient matching at corner 7.03e-06
activation: rates 0.30 eV
activation: dark current 0.33 eV
corner shift for +1 K 3.93 percent
baseline drift for +1 K 433 pA
warming whose linearised drift equals the step 0.235 K
bias 1.0 V, built-in 0.5 V
intrinsic thickness 500 nm
mean field 0.030 MV/cm
mean field / rough bulk breakdown field 0.30
extra electrons per high dwell 1.87e+06
all tests passed
```
